# The S-shaped catalytic wave

A dissolved catalyst P is reduced at an electrode to Q, and a substrate A in the solution turns Q back into P:

$$\mathrm{P}+e^-\rightleftharpoons \mathrm{Q},\qquad \mathrm{Q}+\mathrm{A}\xrightarrow{\;k\;}\mathrm{P}+\text{products}.$$

This is the EC′ scheme. The following premises and conventions hold throughout.

- The electrode is planar with area $A$, and $x\ge 0$ is the distance from it. Transport is by linear diffusion into an unbounded solution. P and Q have the same diffusion coefficient $D$.
- Electron transfer is fast enough for the Nernst equation to hold at $x=0$. $E^0$ is the formal potential of the P/Q couple.
- The chemical step is irreversible and first order in Q and in A. Neither A nor the products react at the electrode.
- The bulk solution contains P at concentration $C_P$, A at $C_A$, and no Q. While A stays at $C_A$, the step has the pseudo-first-order constant $k_{obs}=kC_A$.
- Cathodic current is positive and is the faradaic current alone. The forward scan is $E(t)=E_i-vt$ with $v>0$, and ohmic drop is absent.

Two abbreviations are used: $a=Fv/RT$, a rate set by the scan, and $\xi=F(E^0-E)/RT$, which grows as the scan proceeds, with $d\xi/dt=a$.

## Problem 1. The surface concentration of Q

Show that $c_P+c_Q=C_P$ at every point and time, and find $c_Q(0,t)$ as a function of potential.

### Solution

The two balances are

$$\frac{\partial c_P}{\partial t}=D\frac{\partial^2c_P}{\partial x^2}+k_{obs}c_Q,\qquad \frac{\partial c_Q}{\partial t}=D\frac{\partial^2c_Q}{\partial x^2}-k_{obs}c_Q. \tag{1}$$

In the sum $S=c_P+c_Q$ the reaction terms cancel, so $S$ obeys the plain diffusion equation. Each P that is consumed at the electrode leaves one Q there, hence $\partial S/\partial x=0$ at $x=0$. Initially and far away $S=C_P$. The constant $S=C_P$ meets all these conditions, and the bounded solution of the diffusion equation under them is unique. Therefore $c_P+c_Q=C_P$.

The Nernst equation for a reduction reads $c_P(0,t)/c_Q(0,t)=\exp[F(E-E^0)/RT]=e^{-\xi}$. Together with the conserved sum it gives

$$c_Q(0,t)=C_P\,\theta,\qquad \theta=\frac{1}{1+e^{-\xi}}=\frac{1}{1+\exp[F(E-E^0)/RT]}. \tag{2}$$

The surface concentration depends on the present potential and not on the history of the scan.

## Problem 2. The stationary reaction layer

Hold the potential fixed and let the profile of Q become stationary. Find the profile, the current, the half-wave potential and the width of the wave.

### Solution

With $\partial c_Q/\partial t=0$, equation (1) becomes $D\,c_Q''=k_{obs}c_Q$. The solution that vanishes far from the electrode is

$$c_Q(x)=C_P\,\theta\,e^{-x/\mu},\qquad \mu=\sqrt{D/k_{obs}}.$$

Q is thus confined to a layer of thickness $\mu$. The cathodic current is $i=FAD\,(\partial c_P/\partial x)_0=-FAD\,(\partial c_Q/\partial x)_0$, where the second form follows from $c_P+c_Q=C_P$. Differentiation gives

$$i=\frac{i_{pl}}{1+\exp[F(E-E^0)/RT]},\qquad i_{pl}=FAC_P\sqrt{Dk_{obs}}. \tag{3}$$

The same current follows from counting turnovers, because

$$\int_0^\infty k_{obs}c_Q\,dx=k_{obs}\,\mu\,C_P\theta=C_P\theta\sqrt{Dk_{obs}}.$$

Each electron that enters the solution is passed on to the substrate within the layer.

At $E=E^0$ the denominator equals 2, so $i=i_{pl}/2$ and $E_{1/2}=E^0$. Solving (3) for the potential gives

$$E=E^0+\frac{RT}{F}\ln\frac{i_{pl}-i}{i}.$$

The current is $i_{pl}/4$ at $E^0+(RT/F)\ln3$ and $3i_{pl}/4$ at $E^0-(RT/F)\ln 3$. The distance between these points is $2(RT/F)\ln3$, which is 56.4 mV at 298 K.

## Problem 3. How fast may the potential be swept?

During a scan the profile has to follow the moving surface concentration. Find the current for any $\kappa=k_{obs}/a=RTk_{obs}/Fv$, and bound its departure from equation (3).

### Solution

Let the scan come from potentials so positive that $c_Q$ starts from zero. The Laplace transform of (1), with $p$ conjugate to $t$, is $D\,\bar c_Q''=(p+k_{obs})\bar c_Q$. Its decaying solution gives the surface flux

$$\bar J=\sqrt{D(p+k_{obs})}\;\bar c_Q(0,p)=\sqrt D\;\frac{k_{obs}\,\bar c_Q(0,p)+p\,\bar c_Q(0,p)}{\sqrt{p+k_{obs}}}.$$

The factor $(p+k_{obs})^{-1/2}$ is the transform of $e^{-k_{obs}t}/\sqrt{\pi t}$, and $p\,\bar c_Q(0,p)$ is the transform of the time derivative of $c_Q(0,t)$. The convolution theorem, the dimensionless time $s=at$ and the delay $u$ in the same unit lead to

$$\frac{i}{FAC_P\sqrt{Da}}=\psi(s)=\frac1{\sqrt\pi}\int_0^\infty\frac{e^{-\kappa u}}{\sqrt u}\left[\kappa\,\theta(s-u)+\theta'(s-u)\right]du. \tag{4}$$

Here $\theta(s)$ is the value of (2) at time $s$, the prime is $d/ds$, and the start of the scan has been moved to $s\to-\infty$.

In the same unit, equation (3) reads $\psi=\sqrt\kappa\,\theta$. To compare the two, note that

$$|\theta'|=\frac{1}{4\cosh^2(\xi/2)}\le\frac14,\qquad\text{so}\qquad |\theta(s-u)-\theta(s)|\le\frac u4.$$

If $\theta(s-u)$ is replaced by $\theta(s)$ in the first term of (4), that term becomes $\sqrt\kappa\,\theta(s)$. The error made is at most

$$\frac{\kappa}{4\sqrt\pi}\int_0^\infty\sqrt u\,e^{-\kappa u}\,du=\frac1{8\sqrt\kappa}.$$

The second term of (4) is at most

$$\frac1{4\sqrt\pi}\int_0^\infty \frac{e^{-\kappa u}}{\sqrt u}\,du=\frac1{4\sqrt\kappa}$$

in magnitude. Adding the two and dividing by $\sqrt\kappa$ gives

$$\left|\frac{i}{i_{pl}}-\theta\right|\le\frac{3}{8\kappa}=\frac{3}{8}\,\frac{Fv}{RTk_{obs}}. \tag{5}$$

The stationary wave therefore holds during a scan when $k_{obs}\gg Fv/RT$. The proof used the size of $\theta'$ and not its sign, so (5) also covers a return scan at the same speed. In this limit the forward and return traces coincide, and the plateau does not depend on $v$.

The bound also limits the shift of the half-wave potential. Where $i=i_{pl}/2$, $\theta$ lies within $\delta=3/(8\kappa)$ of $1/2$. For $\delta<1/2$, equation (2) then gives

$$|E_{1/2}-E^0|\le\frac{RT}{F}\ln\frac{1+2\delta}{1-2\delta}. \tag{6}$$

## Problem 4. The peak without substrate

The plateau contains $A$, $C_P$ and $D$. Find the peak current $i_{p0}$ of the same solution without A at the same scan rate, and use it to remove these quantities.

### Solution

Without substrate $\kappa=0$, and (4) keeps its second term. On the forward scan $\theta'=1/[4\cosh^2(\xi/2)]$. The substitution $u=w^2$ removes the square-root singularity:

$$\psi_0(\xi)=\frac{1}{2\sqrt\pi}\int_0^\infty\frac{dw}{\cosh^2[(\xi-w^2)/2]}. \tag{7}$$

Numerical maximization gives a peak at $\xi_p=$ 1.11, that is, at a potential $\xi_pRT/F$ negative of $E^0$. Its height is $\psi_p=$ 0.4463. Hence

$$i_{p0}=\psi_p\,FAC_P\sqrt{\frac{DFv}{RT}}. \tag{8}$$

Dividing the plateau of (3) by (8) cancels $F$, $A$, $C_P$ and $D$:

$$\frac{i_{pl}}{i_{p0}}=\frac1{\psi_p}\sqrt{\frac{RTk_{obs}}{Fv}}. \tag{9}$$

The numerical factor $1/\psi_p$ is 2.24. Since $i_{pl}$ is independent of $v$ and $i_{p0}$ grows as $\sqrt v$, the ratio falls as $v^{-1/2}$.

## Problem 5. How much substrate is an excess?

The derivation took A to remain at $C_A$. Let $D_A$ be the diffusion coefficient of A. Bound the loss of A that the wave (3) would cause on the forward scan.

### Solution

Let $d=C_A-c_A$ be the deficit of substrate, and let $r=k_{obs}c_Q$ be its rate of consumption in the as yet undepleted solution. Then

$$\frac{\partial d}{\partial t}=D_A\frac{\partial^2 d}{\partial x^2}+r,\qquad \left(\frac{\partial d}{\partial x}\right)_{x=0}=0.$$

A unit amount released at $x'$ in front of a reflecting wall has, after a time $\tau$, the distribution

$$G=\frac{e^{-(x-x')^2/4D_A\tau}+e^{-(x+x')^2/4D_A\tau}}{\sqrt{4\pi D_A\tau}}\le\frac1{\sqrt{\pi D_A\tau}}.$$

By Problem 2 the consumption summed over the layer is $\int r\,dx=C_P\theta\sqrt{Dk_{obs}}$. Superposing all earlier releases, with $\tau=u/a$, gives at every $x$

$$\frac{d}{C_A}\le\varepsilon=\frac{C_P}{C_A}\sqrt{\frac{D}{D_A}}\,\sqrt\kappa\;\Phi(\xi),\qquad \Phi(\xi)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{dw}{1+e^{w^2-\xi}}. \tag{10}$$

The requirement for a constant $k_{obs}$ is $\varepsilon\ll1$. Because $\varepsilon$ contains $\sqrt\kappa$, the condition $C_A\gg C_P$ does not suffice by itself: a faster catalyst needs a larger excess. The function $\Phi$ increases with $\xi$, so the bound is largest at the negative end of the scan.

## Problem 6. A cobaloxime evolving hydrogen in acetonitrile

Consider a model cobaloxime dissolved in acetonitrile with supporting electrolyte and a weak acid HA. Its mechanism is assumed to be

$$\mathrm{Co^{II}}+e^-\rightleftharpoons\mathrm{Co^{I}},\qquad \mathrm{Co^{I}}+\mathrm{HA}\xrightarrow{\;k\;}\mathrm{Co^{III}H}+\mathrm{A^-},\qquad 2\,\mathrm{Co^{III}H}\to2\,\mathrm{Co^{II}}+\mathrm{H_2},$$

where the last step is so fast that the hydride stays dilute and is not reduced at the electrode. The data of the exercise are:

| quantity | value |
|---|---|
| temperature | 298 K |
| scan rate | 0.1 V/s |
| electrode area | 0.07 cm² |
| catalyst concentration $C_P$ | 0.1 mol/m³ |
| acid concentration $C_A$ | 100 mol/m³ |
| peak current without acid, $i_{p0}$ | 1.9 × 10⁻⁶ A |
| plateau current with acid, $i_{pl}$ | 43 × 10⁻⁶ A |
| end of the scan | 0.2 V negative of $E^0$ |

The diffusion coefficient of the acid is assumed to be 2 × 10⁻⁵ cm²/s.

(a) Map the mechanism onto the EC′ scheme. (b) Find $k_{obs}$ and $k$. (c) Test the premises of the wave. (d) Give the current along the wave and the rate of hydrogen evolution on the plateau.

### Solution

**(a)** Set P = Co(II), Q = Co(I) and A = HA. Since the hydride stays dilute, its formation and loss balance, and each Co(I) that is protonated returns one Co(II). The sum of the steps is

$$\mathrm{Q}+\mathrm{HA}\to\mathrm{P}+\mathrm{A^-}+\tfrac12\mathrm{H_2},$$

with the rate $k\,c_Q\,c_{HA}$ of the protonation. One electron passes the electrode per turnover of the cobalt centre, so (3) applies with the factor $F$. One molecule of hydrogen takes two such turnovers.

**(b)** The ratio of the readings is $i_{pl}/i_{p0}=$ 22.6. Solving (9) for the rate constant gives

$$k_{obs}=\frac{Fv}{RT}\left(\psi_p\,\frac{i_{pl}}{i_{p0}}\right)^2.$$

The scan sets $Fv/RT=$ 3.89 s⁻¹, and the squared bracket is $\kappa=$ 102. Hence $k_{obs}=$ 397 s⁻¹. Division by $C_A$ gives $k=$ 3.97 m³ mol⁻¹ s⁻¹. Neither the electrode area nor the diffusion coefficient of the catalyst entered this step.

**(c)** *Scan rate.* By (5), the current departs from the stationary wave by at most 0.37 percent of the plateau. By (6), $E_{1/2}$ agrees with $E^0$ to within 0.38 mV.

*Reaction layer.* Equation (8) and the peak reading give $D=$ 1.02 × 10⁻⁵ cm²/s for the catalyst. The layer thickness is then $\mu=\sqrt{D/k_{obs}}=$ 1600 nm.

*Excess of acid.* At the end of the scan $\xi=$ 7.79 and $\Phi=$ 3.13. Equation (10) gives $\varepsilon=$ 2.3 percent. Because $i_{pl}\propto\sqrt{k_{obs}}$, a uniform loss of acid by this fraction would lower the plateau by 1.1 percent. The readings are thus consistent with a constant $k_{obs}$ at this level.

**(d)** Equation (3) gives the wave:

| $E-E^0$ / mV | $i/i_{pl}$ | $i$ / A |
|---|---|---|
| +50 | 0.125 | 5.37 × 10⁻⁶ |
| 0 | 1/2 | 2.15 × 10⁻⁵ |
| −50 | 0.875 | 3.76 × 10⁻⁵ |
| −100 | 0.980 | 4.21 × 10⁻⁵ |

The first and third rows add up to $i_{pl}$, which expresses the symmetry of the S-shaped curve about the point $(E^0,\,i_{pl}/2)$. With two electrons per molecule, the plateau corresponds to hydrogen evolution at the rate $i_{pl}/2F=$ 2.23 × 10⁻¹⁰ mol/s.

For this model cobaloxime the complete result is

$$i=\frac{FAC_P\sqrt{D\,kC_A}}{1+\exp[F(E-E^0)/RT]},\qquad E_{1/2}=E^0,\qquad \frac{i_{pl}}{i_{p0}}=\frac{1}{\psi_p}\sqrt{\frac{RT\,kC_A}{Fv}},$$

under the two conditions $kC_A\gg Fv/RT$ and $\varepsilon\ll1$.